# Self-Heated Saturation Current and Its Inverse Square-Root Limit: verification in Python

```python
"""Self-heated saturation current of a transistor.
Result under test: if I = I0/(1 + a*theta) and theta = R*I*V, then
    I = 2*I0/(1 + sqrt(1 + 4*u)),  u = a*R*V*I0,
and I -> sqrt(I0/(a*R*V)) when u >> 1.
I0: cold current (A), a: temperature coefficient (1/K), V: drain voltage (V),
R: thermal resistance (K/W), theta: mean channel temperature rise (K),
x = a*theta. Voltages and currents are magnitudes. SI units inside.
Device and material inputs are rough typical values for germanium on insulator.
"""
import numpy as np
from scipy.constants import e, hbar, m_e, k, epsilon_0
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

I0, a, R, T0 = 1.0e-3, 0.005, 2.0e4, 300.0
V_work = 2.5
m_power = a * T0          # power law with the same initial slope


def formula_current(V):
    return 2 * I0 / (1 + np.sqrt(1 + 4 * a * R * V * I0))


def linear_law(theta):
    return 1 / (1 + a * theta)


def power_law(theta):
    return (1 + theta / T0) ** (-m_power)


def flat_cold(V):
    return I0


def balance_current(V, cold=flat_cold, law=linear_law, Rth=R):
    """Current from a numerical root of the heat balance."""
    top = Rth * V * cold(V)
    theta = brentq(lambda t: t - top * law(t), 0, top,
                   xtol=1e-12, rtol=1e-14)
    return theta / (Rth * V)


def log_slope(function, V, h=1e-3):
    return np.log(function(V * np.exp(h)) / function(V * np.exp(-h))) / (2 * h)


# --- Quadratic solution, uniqueness, slope and limits ---
for V in [0.01, 1.0, 2.5, 10.0, 300.0, 1e5]:
    I_num = balance_current(V)
    assert abs(formula_current(V) / I_num - 1) < 1e-9
    roots = np.roots([a * R * V, 1.0, -I0])
    assert np.sum(roots > 0) == 1
    x = a * R * V * I_num
    assert abs(log_slope(balance_current, V) + x / (1 + 2 * x)) < 1e-5

u_small = 1e-3
ratio = balance_current(u_small / (a * R * I0)) / I0
assert abs((ratio - 1 + u_small) / u_small**2 - 2) < 0.02

u_big = 1e4
ratio = balance_current(u_big / (a * R * I0)) / I0 * np.sqrt(u_big)
assert abs((ratio - 1 + 0.5 / np.sqrt(u_big)) * u_big - 1 / 8) < 1e-3
assert abs(log_slope(balance_current, 1e9) + 0.5) < 1e-4
assert abs(log_slope(lambda V: V * balance_current(V), 1e9) - 0.5) < 1e-4

# --- Time evolution reaches the same state from cold and from hot ---
u_work = a * R * V_work * I0
x_work = a * R * V_work * formula_current(V_work)
for start in [0.0, 5.0]:
    run = solve_ivp(lambda t, y: u_work / (1 + y) - y, (0, 30), [start],
                    rtol=1e-9, atol=1e-11)
    assert abs(run.y[0, -1] - x_work) < 1e-6

# --- Another temperature law gives another high-power exponent ---
power_slope = log_slope(lambda V: balance_current(V, law=power_law), 1e12)
assert abs(power_slope + m_power / (1 + m_power)) < 1e-3

# --- Voltage at which the limiting law is 10 percent too high ---
x_ten = 1 / (1.1**2 - 1)
V_ten = x_ten * (1 + x_ten) / (a * R * I0)
limit_ten = np.sqrt(I0 / (a * R * V_ten))
assert abs(limit_ten / balance_current(V_ten) - 1.1) < 1e-8

# --- Cold current and saturation voltage from device inputs ---
L, W, t_film, t_gate = 2e-6, 12e-6, 50e-9, 10e-9
mobility, v_sat, overdrive = 200e-4, 6e4, 2.4
eps_film, eps_ox = 16.0, 3.9
C_gate = eps_ox * epsilon_0 / t_gate
F_sat = 2 * v_sat / mobility


def channel_current(V):
    return W * C_gate * mobility * (overdrive - V / 2) * V / (L + V / F_sat)


def drain_end_current(V):
    return W * C_gate * v_sat * (overdrive - V)


V_sat = brentq(lambda V: channel_current(V) - drain_end_current(V),
               0.01, overdrive)
I0_estimate = drain_end_current(V_sat)

# --- Thermal resistance: spreading formula against a heat solution ---
t_box, k_ox, k_film = 1e-6, 1.4, 15.0
spread = np.sqrt(k_film * t_film * t_box / k_ox)
R_formula = t_box / (k_ox * W * L) * (
    1 - spread / L * (1 - np.exp(-L / spread)))


def heat_solution(k_sideways, drain_fraction):
    """Mean channel rise per watt; finite volumes in film and buried oxide."""
    dx, dy = 0.05e-6, 0.05e-6
    n_channel, n_wing = round(L / dx), 160
    nx, ny = n_channel + 2 * n_wing, round(t_box / dy)
    dx_diag = np.full(nx, 2.0)
    dx_diag[[0, -1]] = 1.0
    lap_x = diags([-np.ones(nx - 1), dx_diag, -np.ones(nx - 1)], [-1, 0, 1])
    dy_diag = np.full(ny, 2.0)
    dy_diag[0] = 1.0
    lap_y = diags([-np.ones(ny - 1), dy_diag, -np.ones(ny - 1)], [-1, 0, 1])
    side = np.full(ny, k_sideways * dy / dx)
    side[0] = k_film * t_film / dx + k_sideways * dy / (2 * dx)
    matrix = kron(diags(side), lap_x) + kron(lap_y, identity(nx)) * (
        k_ox * dx / dy)
    source = np.zeros(nx * ny)
    source[n_wing:n_wing + n_channel] = (1 - drain_fraction) / n_channel
    source[n_wing + n_channel - 2:n_wing + n_channel] += drain_fraction / 2
    rise = spsolve(matrix.tocsc(), source)
    return rise[n_wing:n_wing + n_channel].mean() / W


assert abs(heat_solution(0.0, 0.0) / R_formula - 1) < 3e-3
R_oxide = heat_solution(k_ox, 0.0)
R_drain = heat_solution(k_ox, (V_work - V_sat) / V_work)

# --- Voltage dependence of the cold current beyond saturation ---
decay = np.sqrt(eps_film / eps_ox * t_film * t_gate)


def shortening(V):
    return decay * np.arcsinh((V - V_sat) / (decay * F_sat))


def peak_field(V):
    return np.hypot(F_sat, (V - V_sat) / decay)


def ionization(V):
    """Pairs per carrier, local-field rate 1e9/m * exp(-1.3e8 V/m / F).

    This rate has no energy threshold. At 2.5 V the saturated section drops
    only 0.5 V, too little for a carrier to gain germanium's gap of about
    0.66 eV, so the pairs it gives there are not physical.
    """
    end = shortening(V) / decay
    value = quad(lambda s: np.exp(-1.3e8 / (F_sat * np.cosh(s))), 0, end,
                 epsabs=1e-14, epsrel=1e-10)[0]
    return 1e9 * decay * value


def cold_short(V):
    return I0 / (1 - shortening(V) / L)


def cold_full(V):
    return cold_short(V) * (1 + ionization(V))


def net_slope(V, cold, law=linear_law, Rth=R):
    return log_slope(lambda v: balance_current(v, cold, law, Rth), V)


for V in [2.2, 2.5, 3.0]:
    s = log_slope(cold_full, V)
    x = a * R * V * balance_current(V, cold_full)
    predicted = (s * (1 + x) - x) / (1 + 2 * x)
    assert abs(net_slope(V, cold_full) - predicted) < 1e-4

# --- Tunnelling bound: two-band barrier and full carrier supply ---
gap, mass = 0.8 * e, 0.04 * m_e
shape = quad(lambda s: np.sqrt(1 - s * s), -1, 1)[0]
action = np.sqrt(mass * gap / 2) / hbar * gap / (e * peak_field(V_work)) * shape
window = e * (V_work - V_sat)
I_tunnel = (e * mass * window**2 / (4 * np.pi**2 * hbar**3)
            * np.exp(-action) * W * t_film)

# --- Intrinsic carriers in the warm film against channel charge ---
I_work = balance_current(V_work)
theta_work = R * V_work * I_work
T_work = T0 + theta_work
n_i = np.sqrt(1.0e25 * 5e24) * (T_work / 300)**1.5 * np.exp(
    -0.64 * e / (2 * k * T_work))
intrinsic_share = n_i * t_film / (C_gate * overdrive / e)

print(f"Cold current I0 = {I0*1e3:.3f} mA; a = {a:.4f} 1/K")
print(f"Thermal resistance R = {R:.0f} K/W; ambient = {T0:.0f} K")
print(f"Channel length {L*1e6:.1f} um, width {W*1e6:.1f} um")
print(f"Film {t_film*1e9:.0f} nm, gate oxide {t_gate*1e9:.0f} nm")
print(f"Buried oxide {t_box*1e6:.1f} um; k_ox {k_ox}, k_film {k_film} W/(m K)")
print(f"Hole mobility {mobility*1e4:.0f} cm2/Vs, v_sat {v_sat*100:.1e} cm/s")
print(f"Gate overdrive {overdrive:.2f} V; saturation voltage {V_sat:.3f} V")
print(f"Cold current estimated from device = {I0_estimate*1e3:.3f} mA")
print(f"Heat-spreading length in film = {spread*1e6:.3f} um")
print(f"R from spreading formula = {R_formula:.0f} K/W")
for V in [2.0, 2.25, 2.5]:
    I = balance_current(V)
    print(f"V={V:.2f} V: I={I*1e3:.4f} mA, rise={R*V*I:.2f} K, "
          f"slope={log_slope(balance_current, V):.4f}")
print(f"At {V_work} V: u = {u_work:.4f}, x = {x_work:.4f}")
print(f"At {V_work} V: power = {V_work*I_work*1e3:.4f} mW")
print(f"At {V_work} V: channel temperature = {T_work:.1f} K")
g_out = log_slope(balance_current, V_work) * I_work / V_work
print(f"At {V_work} V: dc output conductance = {g_out*1e6:.2f} uS")
I_limit = np.sqrt(I0 / (a * R * V_work))
print(f"At {V_work} V: limiting law would give {I_limit*1e3:.3f} mA")
print(f"Voltage where u = 1: {1/(a*R*I0):.2f} V")
print(f"Limiting law 10% high at x = {x_ten:.3f}, V = {V_ten:.1f} V")
print(f"  there: rise = {x_ten/a:.0f} K, temperature = {T0+x_ten/a:.0f} K")
print(f"  there: slope = {log_slope(balance_current, V_ten):.4f}")
print(f"Power-law exponent m = {m_power:.2f}: limit slope {power_slope:.4f}")
I_power = balance_current(V_work, law=power_law)
print(f"Current with power law at {V_work} V = {I_power*1e3:.4f} mA")
print(f"R with sideways oxide flow = {R_oxide:.0f} K/W")
print(f"R with drain-end heating too = {R_drain:.0f} K/W")
I_drain = balance_current(V_work, Rth=R_drain)
print(f"Current with that last R = {I_drain*1e3:.4f} mA")
print(f"Drain field decay length = {decay*1e9:.1f} nm")
for V in [2.5, 3.0]:
    print(f"V={V:.1f} V: peak field = {peak_field(V)/1e8:.4f} MV/cm")
    print(f"  channel shortening = {100*shortening(V)/L:.2f} %")
    print(f"  pairs per carrier, no energy threshold = {ionization(V):.2e}")
    print(f"  cold slope s = {log_slope(cold_full, V):.4f}")
    print(f"  net slope, shortening only = {net_slope(V, cold_short):.4f}")
    print(f"  net slope, with ionization = {net_slope(V, cold_full):.4f}")
    R_now = heat_solution(k_ox, (V - V_sat) / V)
    every = net_slope(V, cold_full, power_law, R_now)
    print(f"  net slope, also power law and constant corrected R = {every:.4f}")
print(f"Tunnelling current bound at {V_work} V = {I_tunnel:.1e} A")
print(f"Intrinsic / channel carriers, warm film = {intrinsic_share:.1e}")
print("all assertions hold")
```

Running it gives:

```
Cold current I0 = 1.000 mA; a = 0.0050 1/K
Thermal resistance R = 20000 K/W; ambient = 300 K
Channel length 2.0 um, width 12.0 um
Film 50 nm, gate oxide 10 nm
Buried oxide 1.0 um; k_ox 1.4, k_film 15.0 W/(m K)
Hole mobility 200 cm2/Vs, v_sat 6.0e+06 cm/s
Gate overdrive 2.40 V; saturation voltage 2.000 V
Cold current estimated from device = 0.995 mA
Heat-spreading length in film = 0.732 um
R from spreading formula = 19579 K/W
V=2.00 V: I=0.8541 mA, rise=34.16 K, slope=-0.1273
V=2.25 V: I=0.8409 mA, rise=37.84 K, slope=-0.1373
V=2.50 V: I=0.8284 mA, rise=41.42 K, slope=-0.1464
At 2.5 V: u = 0.2500, x = 0.2071
At 2.5 V: power = 2.0711 mW
At 2.5 V: channel temperature = 341.4 K
At 2.5 V: dc output conductance = -48.53 uS
At 2.5 V: limiting law would give 2.000 mA
Voltage where u = 1: 10.00 V
Limiting law 10% high at x = 4.762, V = 274.4 V
  there: rise = 952 K, temperature = 1252 K
  there: slope = -0.4525
Power-law exponent m = 1.50: limit slope -0.6000
Current with power law at 2.5 V = 0.8244 mA
R with sideways oxide flow = 17664 K/W
R with drain-end heating too = 16907 K/W
Current with that last R = 0.8480 mA
Drain field decay length = 45.3 nm
V=2.5 V: peak field = 0.1256 MV/cm
  channel shortening = 3.10 %
  pairs per carrier, no energy threshold = 1.52e-04
  cold slope s = 0.1091
  net slope, shortening only = -0.0619
  net slope, with ionization = -0.0565
  net slope, also power law and constant corrected R = -0.0468
V=3.0 V: peak field = 0.2288 MV/cm
  channel shortening = 4.56 %
  pairs per carrier, no energy threshold = 2.47e-02
  cold slope s = 0.5047
  net slope, shortening only = -0.1100
  net slope, with ionization = 0.2497
  net slope, also power law and constant corrected R = 0.2658
Tunnelling current bound at 2.5 V = 6.1e-21 A
Intrinsic / channel carriers, warm film = 1.6e-04
all assertions hold
```
